\section*{Two-position model of a collisional RF sheath}

I take a CO$_2$ process plasma at 50 Pa above a wafer electrode and ask how the CO$_2^+$ current density $J_i$ follows from the mean sheath voltage $\bar V$ and the greatest sheath width $s_m$. My smallest model lets the electron edge take two positions. It gives the law in closed form, and I then compare it with the sheath driven by a sinusoidal current.

\subsection*{Premises and conventions}

The coordinate $x$ runs from the plasma side, $x=0$, to the electrode, $x=s_m$. The field $E$ is positive towards the electrode, $V$ is the plasma potential minus the electrode potential, $e>0$, and a bar marks a mean over one RF period. The electrons are cold and massless with a sharp edge: where they are present $E=0$, and where they are absent the ion charge is bare. There is no ionisation in the sheath, so $J_i=enu$ is constant.

The ions respond to $\bar E$. Each charge exchange leaves an ion at rest, the mean free path $\lambda$ does not depend on speed, and $\bar E$ is treated as constant over one flight. An ion at speed $v$ has flown $Mv^2/(2e\bar E)$. Equal speed intervals take equal times, so the speed distribution is proportional to $\exp[-Mv^2/(2e\bar E\lambda)]$. Its mean is
\begin{equation}
u=k\,\bar E^{1/2},\qquad k=\left(\frac{2e\lambda}{\pi M}\right)^{1/2}.
\label{drift}
\end{equation}
I use this local law down to $x=0$, where I set $\bar E=0$.

Let $b(x)$ be the fraction of the period during which the ions at $x$ are bare. Averaging Gauss's law gives $d\bar E/dx=b\,en/\varepsilon_0$. With $en=J_i/u$ this becomes
\begin{equation}
\bar E^{1/2}\frac{d\bar E}{dx}=\frac{b(x)\,J_i}{\varepsilon_0 k}.
\label{master}
\end{equation}
The motion of the electron edge enters the mean field through $b(x)$.

\subsection*{The two-position model}

I let the edge sit at $x=0$ for a fraction $a$ of the period and at $x=s_m$ for the rest, with instantaneous jumps. Then $b=a$ everywhere, and \eqref{master} integrates to
\begin{equation}
\bar E=\left(\frac{3aJ_i x}{2\varepsilon_0 k}\right)^{2/3},\qquad
\bar V=\frac35\left(\frac{3aJ_i}{2\varepsilon_0 k}\right)^{2/3}s_m^{5/3}.
\end{equation}
The density diverges as $x^{-1/3}$ at the plasma side, but its integral is finite. Solving for the current,
\begin{equation}
J_i=K\,\varepsilon_0\left(\frac{2e}{M}\right)^{1/2}\frac{\lambda^{1/2}\,\bar V^{3/2}}{s_m^{5/2}},\qquad
K=\frac{1}{a}\,\frac{2}{3\sqrt{\pi}}\left(\frac53\right)^{3/2}.
\label{law}
\end{equation}
For $a=1$ the sheath is a DC sheath and $K=$ 0.809. For equal halves, $a=1/2$, $K$ doubles to 1.62.

The voltage is a square wave of height $\bar V/a$. I define $V_1$ as the amplitude of its $\cos\omega t$ component, with $t=0$ at the middle of the bare interval:
\begin{equation}
V_1=\frac{2\sin(\pi a)}{\pi a}\,\bar V,\qquad
\frac{\bar V}{V_1}=\frac{\pi}{4}\quad\text{for } a=\frac12 .
\end{equation}
The bare charge per area is a square wave too, of height $\varepsilon_0\bar E(s_m)/a$, where $\bar E(s_m)=5\bar V/(3s_m)$. I define the capacitance per area $C$ as the fundamental amplitude of this charge divided by $V_1$. The Fourier factors cancel for $0<a<1$:
\begin{equation}
C=\frac53\,\frac{\varepsilon_0}{s_m}.
\end{equation}

\subsection*{The sinusoidal sheath}

Now the displacement current density in the bare region has amplitude $J_1$ at angular frequency $\omega$. With $\theta=\omega t$, the bare charge per area is $(J_1/\omega)(1+\cos\theta)$. The edge is at $x=0$ for $\theta=0$ and at $s_m$ for $\theta=\pi$. It passes $x$ at $\theta=\pm\varphi(x)$, so that $en\,dx=(J_1/\omega)\sin\varphi\,d\varphi$. For $|\theta|<\varphi$ the field is $(J_1/\varepsilon_0\omega)(\cos\theta-\cos\varphi)$, and it vanishes otherwise. The mean is
\begin{equation}
\bar E=A\,H(\varphi),\qquad A=\frac{J_1}{\pi\varepsilon_0\omega},\qquad H=\sin\varphi-\varphi\cos\varphi .
\end{equation}
Since $H'=\varphi\sin\varphi$, this is \eqref{master} with $b=\varphi/\pi$. The drift law \eqref{drift} turns the charge relation into
\begin{equation}
\frac{dx}{d\varphi}=B\sin\varphi\,H^{1/2},\qquad B=\frac{\pi\varepsilon_0 k A^{3/2}}{J_i}.
\end{equation}
Three integrals over $0<\varphi<\pi$ remain:
\begin{equation}
\begin{aligned}
I_1&=\int\sin\varphi\,H^{1/2}\,d\varphi,\qquad
I_2=\int\sin\varphi\,H^{3/2}\,d\varphi,\\
I_3&=\int\sin\varphi\,H^{1/2}(\varphi-\sin\varphi\cos\varphi)\,d\varphi .
\end{aligned}
\end{equation}
Their values are 1.95, 3.15 and 4.03. They give $s_m=BI_1$, $\bar V=ABI_2$ and $V_1=ABI_3$; the last follows by projecting $V(\theta)$ on $\cos\theta$. Eliminating $A$ and $B$ returns the form \eqref{law}, with
\begin{equation}
K=\sqrt{\pi}\,\frac{I_1^{5/2}}{I_2^{3/2}},\qquad
\frac{\bar V}{V_1}=\frac{I_2}{I_3},\qquad
C=\frac{J_1}{\omega V_1}=\pi\,\frac{I_1}{I_3}\,\frac{\varepsilon_0}{s_m}.
\end{equation}

\subsection*{Comparison}

\begin{center}
\begin{tabular}{lcc}
 & two positions, $a=1/2$ & sinusoidal current\\
\hline
$K$ & 1.62 & 1.68\\
$\bar V/V_1$ & 0.785 & 0.782\\
$C s_m/\varepsilon_0$ & 1.67 & 1.52
\end{tabular}
\end{center}

The powers of $\lambda$, $\bar V$ and $s_m$ are identical in the two cases. The coefficient $K$ of the small model is lower by 3.5 percent, and its capacitance is higher by 9.8 percent.

The two cases also share one average. Weighted with the ion charge, the bare fraction of the sinusoidal sheath is
\begin{equation}
\frac{1}{2}\int_0^\pi\frac{\varphi}{\pi}\sin\varphi\,d\varphi=\frac12,
\end{equation}
which is the value of $a$ in the small model. In both sheaths the mean wall field is therefore half the field of the total ion charge. What differs is where the bare time is spent: $b$ is uniform in one case and rises from 0 to 1 in the other.

\subsection*{Numbers for CO$_2^+$ in CO$_2$}

I set the gas temperature to 300 K, the ion mass to 44 amu, $\bar V=$ 40 V, $s_m=$ 2 mm and the frequency to 162 MHz. The charge-exchange cross section is an assumed 1 nm$^2$, so the currents below belong to the model. The ideal gas law gives
\begin{equation}
\lambda=\frac{k_BT}{p\,\sigma}=82.8\ \mu\mathrm{m},
\end{equation}
and the sheath is more than twenty mean free paths wide.

For $a=1/2$ I find $J_i=$ 0.386 A/m$^2$, $V_1=$ 50.9 V and $C=$ 0.738 pF/cm$^2$. The sinusoidal coefficients give 0.401 A/m$^2$, 51.2 V and 0.672 pF/cm$^2$ at the same $\bar V$ and $s_m$.

I check the current at the wall of the small model. There $\bar E=$ 33.3 V/mm and $u=$ 1.96 km/s. Gauss's law gives $en=4\varepsilon_0\bar E/(3s_m)$ for $a=1/2$, and $enu$ reproduces the $J_i$ above.

The mean flight time is $\lambda/u$, which is shortest at the wall because $\bar E$ is greatest there. It equals 42.2 ns, or 6.84 RF periods. A mean flight thus spans more than six periods everywhere in this model, in line with the premise that the ions respond to $\bar E$.

At fixed $\bar V$, $s_m$, $T$ and $\sigma$, $\lambda\propto1/p$, so both sheaths have $J_i\propto p^{-1/2}$: doubling the pressure divides the ion current by $\sqrt2$.